\section*{Magnetic-field asymmetry of nonlinear two-terminal transport}

\subsection*{Statement}

A phase-coherent billiard is joined to contacts 1 and 2 by ideal leads with $N_1$ and $N_2$ open channels, $N=N_1+N_2$. Contact 1 is at voltage $V$; contact 2 and a nearby gate are held at zero. The carriers have charge $e$ (negative for electrons) and one spin orientation, the temperature is zero, and a field $B$ is perpendicular to the plane. The current $I$ is positive when it flows from contact 1 into the billiard, and
\begin{equation}
I=G_{11}V+G_{111}V^2+O(V^3).
\label{eq:expansion}
\end{equation}

The interior has a single electrostatic potential. Its change from the equilibrium value is $U$, with $U=u_1V+O(V^2)$, and it is coupled to the gate by a capacitance $C$. Energies are measured from the equilibrium Fermi energy. There $T$ is the transmission summed over channels, a prime denotes $\partial/\partial E$, $D$ is the density of states, and $D_1$ is the part of $D$ that belongs to carriers incident from contact 1. The field-odd part of the nonlinear conductance is
\begin{equation}
\Phi=\frac{G_{111}(B)-G_{111}(-B)}{2}
=-\frac{e^3}{2h}\,T'\,\bigl[u_1(B)-u_1(-B)\bigr],
\label{eq:phi}
\end{equation}
\begin{equation}
u_1=\frac{C_\mu}{C}\,\frac{D_1}{D},\qquad
\frac{1}{C_\mu}=\frac1C+\frac{1}{e^2D}.
\label{eq:u}
\end{equation}

If the interior potential does not respond to the bias, $u_1=0$ for both field directions and $\Phi=0$. The asymmetry is therefore an interaction effect.

For a chaotic billiard in the unitary class with mean level spacing $\Delta$, the ensemble mean is $\langle\Phi\rangle=0$. For large $N$ at fixed $N_1/N$ and fixed $C\Delta/e^2$, the leading variance is
\begin{equation}
\operatorname{var}\Phi=4\pi^2\left(\frac{e^3}{h\Delta}\right)^2
\left(\frac{C_\mu}{C}\right)^2\frac{N_1^3N_2^3}{N^{10}},
\label{eq:var}
\end{equation}
with $D=1/\Delta$ in $C_\mu$. For $N_1=N_2$ the last fraction is $1/(64N^4)$, so the variance falls as $N^{-4}$.

\paragraph{Role of the shape.} A mirror reflection in a line of the plane reverses $B$. If it maps the billiard and each contact onto itself, then $D_1(B)=D_1(-B)$ and $\Phi=0$. The billiard considered here has no such mirror line.

\paragraph{Model InGaAs billiard.} Take an assumed effective mass of 0.04 electron masses, an assumed area equal to that of a square of side 1000 nm, and an assumed capacitance $C$ of 2 × 10⁻¹⁵ F. The area term of Weyl's law for one spin orientation, $\Delta=2\pi\hbar^2/(m^*L^2)$, gives a spacing of 0.0120 meV, and $C_\mu/C$ is 0.870. With 5 channels in one lead and 5 in the other, the leading term (\ref{eq:var}) gives a root-mean-square $\Phi$ of 0.0221 A/V$^2$. At a bias of 0.002 mV the corresponding current difference $I(B)-I(-B)=2\Phi V^2$ is 1.77 × 10⁻¹³ A. The energy $|e|V$ is then 0.105 of $N\Delta/2\pi$, the energy scale on which $T$ varies in the derivations below.

\subsection*{First derivation: scattering matrix and its random factors}

\paragraph{Current.} Let $S_{ab}$ be the amplitude from incoming channel $b$ to outgoing channel $a$, and let $P_1,P_2$ project on the channels of the two contacts. The interior potential shifts all interior energies together, so $S$ depends on $\varepsilon=E-eU$. The Landauer formula reads
\begin{equation}
I=\frac eh\int_{-eU}^{eV-eU}T(\varepsilon)\,d\varepsilon,
\qquad T=\operatorname{Tr}P_1SP_2S^\dagger .
\end{equation}
Expansion to second order in $V$ gives
\begin{equation}
I=\frac{e^2}{h}TV+\frac{e}{2h}T'\bigl[(eV-eU)^2-(eU)^2\bigr]
=\frac{e^2}{h}TV+\frac{e^3}{h}T'\left(\tfrac12-u_1\right)V^2 .
\label{eq:second}
\end{equation}

\paragraph{Potential.} The charge added to the interior equals the charge on the capacitance:
\begin{equation}
e\left[\int_0^{eV-eU}D_1\,d\varepsilon+\int_0^{-eU}D_2\,d\varepsilon\right]=CU .
\end{equation}
To first order this is $e^2(D_1V-DU)=CU$ with $D=D_1+D_2$. Hence $u_1=e^2D_1/(C+e^2D)$, which is (\ref{eq:u}).

\paragraph{Field reversal.} The Wigner--Smith relation gives
\begin{equation}
D_1(B)=\frac{1}{2\pi i}\operatorname{Tr}P_1S^\dagger S' .
\end{equation}
Microreversibility, $S(-B)=S(B)^{\mathsf T}$, turns this into
\begin{equation}
D_1(-B)=\frac{1}{2\pi i}\operatorname{Tr}P_1S'S^\dagger ,
\label{eq:emis}
\end{equation}
with $S$ on the right taken at $B$. The sum over both contacts is the same in the two cases, so $D$ is even in $B$. The reflection $\operatorname{Tr}P_1SP_1S^\dagger$ is unchanged by transposition of $S$, and $T$ equals $N_1$ minus this reflection. Hence $T$ and $T'$ are even too. The odd part of (\ref{eq:second}) comes from $u_1$ alone and is (\ref{eq:phi}).

\paragraph{Random factors.} For a chaotic billiard with ideal leads in the unitary class, the theorem of Brouwer, Frahm and Beenakker allows one to write, at the Fermi energy,
\begin{equation}
S=\mathcal U\mathcal V,\qquad S'=i\,\mathcal U Q\mathcal V .
\end{equation}
Here $\mathcal U$ and $\mathcal V$ are independent Haar-distributed unitary matrices, independent of the positive diagonal matrix $Q$. With $q_H=2\pi/\Delta$, the entries of $q_HQ^{-1}$ are distributed as the eigenvalues of $XX^\dagger$, where $X$ is an $N\times2N$ matrix of independent complex Gaussian entries of unit mean square.

Define the traceless matrix $\Lambda=P_1-N_1/N$, for which
\begin{equation}
\lambda\equiv\operatorname{Tr}\Lambda^2=\frac{N_1N_2}{N}.
\end{equation}
With $a=\mathcal U^\dagger\Lambda\,\mathcal U$ and $b=\mathcal V\Lambda\mathcal V^\dagger$, unitarity gives $T=N_1N_2/N-\operatorname{Tr}\Lambda S\Lambda S^\dagger$, and therefore
\begin{equation}
T'=i\operatorname{Tr}Q[a,b],\qquad
\delta\equiv D_1(B)-D_1(-B)=\frac1{2\pi}\operatorname{Tr}Q(b-a).
\label{eq:ab}
\end{equation}

\paragraph{Mean.} Replacing $\mathcal U,\mathcal V$ by their complex conjugates preserves the Haar measure and replaces $a,b$ by $a^*,b^*$. This reverses $T'$ and leaves $\delta$ and $D=\operatorname{Tr}Q/2\pi$ unchanged. Since $\Phi\propto T'\delta/(C+e^2D)$, its mean vanishes.

\paragraph{Second moments.} The Haar average of two elements is
\begin{equation}
\langle a_{ij}a_{kl}\rangle=\frac{\lambda}{N^2-1}
\left(\delta_{il}\delta_{jk}-\frac{\delta_{ij}\delta_{kl}}{N}\right),
\label{eq:haar}
\end{equation}
and the same holds for $b$. Put $\kappa=\operatorname{Tr}Q^2-(\operatorname{Tr}Q)^2/N$. At fixed $Q$ the independent terms in $\delta$ contribute equally:
\begin{equation}
\langle\delta^2\rangle_Q=\frac{2}{4\pi^2}\,\frac{\lambda\kappa}{N^2-1}.
\end{equation}
For the other factor write $T'=\operatorname{Tr}aM$ with the traceless Hermitian matrix $M=i[b,Q]$. Averaging over $a$ gives $\lambda\operatorname{Tr}M^2/(N^2-1)$. Then $\operatorname{Tr}M^2=2\operatorname{Tr}b^2Q^2-2\operatorname{Tr}bQbQ$ is averaged with (\ref{eq:haar}):
\begin{equation}
\langle\operatorname{Tr}M^2\rangle
=2\lambda\left[\frac{\operatorname{Tr}Q^2}{N}+\frac{\operatorname{Tr}Q^2}{N(N^2-1)}
-\frac{(\operatorname{Tr}Q)^2}{N^2-1}\right]
=\frac{2\lambda N\kappa}{N^2-1}.
\end{equation}
Hence $\langle T'^2\rangle_Q=2\lambda^2N\kappa/(N^2-1)^2$.

The inverse moments of the complex Wishart law are
\begin{equation}
\langle\operatorname{Tr}Q^2\rangle=\frac{2N\,q_H^2}{N^2-1},\qquad
\langle(\operatorname{Tr}Q)^2\rangle=\frac{(N^2+1)\,q_H^2}{N^2-1},
\end{equation}
so that $\langle\kappa\rangle=q_H^2/N$. For large $N$,
\begin{equation}
\langle T'^2\rangle=\frac{8\pi^2N_1^2N_2^2}{N^6\Delta^2},\qquad
\langle\delta^2\rangle=\frac{2N_1N_2}{N^4\Delta^2}.
\label{eq:moments}
\end{equation}

\paragraph{Product.} For large $N$ the spectrum of $NQ/q_H$ converges to a fixed bounded density, so $D\to1/\Delta$. Traces built from independent Haar matrices and such a $Q$ have jointly Gaussian leading fluctuations, with convergent moments, by the theorem on second-order freeness. The conjugation argument gives $\langle T'\delta\rangle=0$, so the two Gaussian variables are independent and $\langle T'^2\delta^2\rangle=\langle T'^2\rangle\langle\delta^2\rangle$. By (\ref{eq:u}), $u_1(B)-u_1(-B)=(C_\mu/C)\,\delta\Delta$ at this order. Insertion in (\ref{eq:phi}) gives
\begin{equation}
\operatorname{var}\Phi=\left(\frac{e^3}{2h}\right)^2
\left(\frac{C_\mu}{C}\right)^2\Delta^2\,\langle T'^2\rangle\langle\delta^2\rangle ,
\label{eq:product}
\end{equation}
which is (\ref{eq:var}).

\subsection*{Second derivation: Green functions and trajectory pairs}

\paragraph{Current as a function of two variables.} Describe the interior by a Hamiltonian matrix $H(B)$ in a basis of real orbitals. Energy-independent couplings $\Gamma_\alpha=2\pi WP_\alpha W^{\mathsf T}$ with real $W$ attach the contacts. With $\Gamma=\Gamma_1+\Gamma_2$ the retarded Green function is
\begin{equation}
G=\left(E-H-eU+\tfrac i2\Gamma\right)^{-1}.
\end{equation}
The Keldysh equation $G^<=iG(f_1\Gamma_1+f_2\Gamma_2)G^\dagger$, with $f_\alpha$ the occupation in contact $\alpha$, yields the current and the number of interior carriers:
\begin{equation}
I=\frac eh\int dE\,(f_1-f_2)\operatorname{Tr}\Gamma_1G\Gamma_2G^\dagger,
\qquad
\mathcal N=\sum_\alpha\int dE\,f_\alpha D_\alpha,
\end{equation}
\begin{equation}
D_\alpha=\frac1{2\pi}\operatorname{Tr}\Gamma_\alpha G^\dagger G .
\label{eq:dgreen}
\end{equation}
Treat $I$ as a function of independent $V$ and $U$. Since $I(0,U)=0$ for every $U$, the derivatives $I_U$ and $I_{UU}$ vanish at $V=0$. The chain rule leaves
\begin{equation}
G_{111}=\tfrac12I_{VV}+I_{VU}\,u_1 .
\label{eq:chain}
\end{equation}
From $\partial G/\partial U=eG^2=-e\,\partial G/\partial E$ it follows that
\begin{equation}
I_{VV}=\frac{e^3}{h}T',\qquad I_{VU}=-\frac{e^3}{h}T'.
\end{equation}

\paragraph{Charge response.} At equilibrium $\partial\mathcal N/\partial V=eD_1$. The other derivative is $\partial\mathcal N/\partial U=-e\int_{-\infty}^0D'\,dE=-eD$. The balance $e(eD_1-eDu_1)=Cu_1$ again gives (\ref{eq:u}).

\paragraph{Field reversal.} Since $H(-B)=H(B)^{\mathsf T}$, also $G(-B)=G(B)^{\mathsf T}$. Transposition inside the trace (\ref{eq:dgreen}) gives
\begin{equation}
D_1(-B)=\frac1{2\pi}\operatorname{Tr}\Gamma_1GG^\dagger ,
\end{equation}
with $G$ on the right at $B$. The identity $G\Gamma G^\dagger=G^\dagger\Gamma G=i(G-G^\dagger)$ shows that $D$ is even. Multiplying it by $\Gamma_1$, taking the trace and removing the equal terms with two factors $\Gamma_1$ gives $\operatorname{Tr}\Gamma_1G\Gamma_2G^\dagger=\operatorname{Tr}\Gamma_1G^\dagger\Gamma_2G$, so $T$ is even. The odd part of (\ref{eq:chain}) is $\frac12I_{VU}[u_1(B)-u_1(-B)]$, which is (\ref{eq:phi}).

\paragraph{Mean.} In the unitary class $S$ and $S^{\mathsf T}$ have the same distribution, so $\Phi(B)$ and $\Phi(-B)$ do as well. Because $\Phi(-B)=-\Phi(B)$, the mean vanishes.

\paragraph{Trajectory rules.} With $S=1-2\pi iW^{\mathsf T}GW$ one finds $S^\dagger S'=2\pi iW^{\mathsf T}G^\dagger GW$, so (\ref{eq:dgreen}) equals $\operatorname{Tr}P_\alpha S^\dagger S'/2\pi i$. Semiclassically, $S$ is a sum over trajectories with exponentially distributed dwell times of mean $\hbar/\gamma$, where $\gamma=N\Delta/2\pi$. Averages follow from pairing the trajectories of $S$ with those of $S^*$:
\begin{itemize}
\item a link whose partners differ in energy by $\epsilon$ contributes $[N(1-i\epsilon/\gamma)]^{-1}$;
\item an encounter of two links, where partners are exchanged, contributes $-N(1-i\sigma/\gamma)$, where $\sigma$ is the sum of the energies in the $S$ factors minus that in the $S^*$ factors.
\end{itemize}
Channel sums are weighted by the matrices in the traces. The matrix $\Lambda$ and the number $\lambda$ are $\Lambda=P_1-N_1/N$ and $\lambda=\operatorname{Tr}\Lambda^2=N_1N_2/N$.

\paragraph{Transmission.} In $T=N_1N_2/N-\operatorname{Tr}\Lambda S\Lambda S^\dagger$ both entrances and exits carry $\Lambda$. Pairing entrances or exits within one trace produces $\operatorname{Tr}\Lambda=0$. Two links between the traces remain:
\begin{equation}
\langle T(E+\epsilon)T(E)\rangle-\langle T\rangle^2
=\frac{\lambda^2}{N^2}\,\frac1{1+\epsilon^2/\gamma^2}.
\end{equation}
Minus its second derivative at $\epsilon=0$ is $\langle T'^2\rangle=2\lambda^2/(N^2\gamma^2)$.

\paragraph{Injected density.} Let $Z(\epsilon)=\operatorname{Tr}\Lambda S^\dagger(E)S(E+\epsilon)$, so that $D_1-(N_1/N)D=Z'(0)/2\pi i$. With $x=i\epsilon_1/\gamma$ and $y=i\epsilon_2/\gamma$, the entrances must be paired between the two traces. The exits are paired either between the traces, which takes two links, or within each trace, which takes four links and one encounter:
\begin{equation}
\langle Z(\epsilon_1)Z(\epsilon_2)\rangle=\frac{\lambda}{N}
\left[\frac1{(1-x)(1-y)}-\frac{1-x-y}{(1-x)^2(1-y)^2}\right]
=\frac{\lambda}{N}\,\frac{xy}{(1-x)^2(1-y)^2}.
\label{eq:zz}
\end{equation}
This vanishes when either energy difference is zero, as $S^\dagger S=1$ requires. Differentiating once in each energy at zero and dividing by $(2\pi i)^2$ gives the variance $\lambda/(4\pi^2N\gamma^2)$ of $D_1-(N_1/N)D$.

The field-reversed quantity has $\Lambda$ at the exits instead of the entrances, and its variance is the same. Every pairing between the two contains $\operatorname{Tr}\Lambda=0$, so they are uncorrelated. Since $D$ is even, $\delta=D_1(B)-D_1(-B)$ has
\begin{equation}
\langle\delta^2\rangle=\frac{2\lambda}{4\pi^2N\gamma^2}.
\end{equation}
With $\gamma=N\Delta/2\pi$ both moments agree with (\ref{eq:moments}).

\paragraph{Product.} Pairings between $T'$ and $\delta$ also contain $\operatorname{Tr}\Lambda=0$. In the expansion in $1/N$ a connected average of $n$ traces scales as $N^{2-n}$ at fixed $\epsilon/\gamma$. The connected average of four traces is thus smaller by $N^{-2}$ than the product of two pairs, and fluctuations of $D$ do not enter the leading term. What remains is (\ref{eq:product}), and hence (\ref{eq:var}).

\subsection*{What each route assumes}

\paragraph{Both routes.} Transport is phase coherent at zero temperature. The interaction acts through one interior potential, which has a capacitance to the gate and none to the contacts. The bias is small enough for (\ref{eq:expansion}). The statistical part further assumes chaotic dynamics, ideal leads, the unitary class, and large $N$ at fixed $N_1/N$ and $C\Delta/e^2$ for the variance.

\paragraph{First route.} $S$ depends on $E-eU$, and the Wigner--Smith relation gives the interior density of states. The statistics rest on the joint law of $S$ and $S'$. The second moments at fixed $Q$ and the zero mean then hold for every $N\ge2$; large $N$ enters in (\ref{eq:moments}) and in the factorization of the product.

\paragraph{Second route.} The contact couplings are independent of energy and real in the chosen basis; the shift property and the density formula then follow from the Green function. The statistics rest on the link and encounter rules and on the counting of powers of $N$. The zero mean needs the equal distribution of $S$ and $S^{\mathsf T}$ and no expansion in $1/N$.